\section*{Carrier lifetime for modulating a 100 micrometre SiC drift layer}

\section{Two voltages for the same layer}

A drift layer 100 micrometres thick, doped with $5\times10^{14}$ donors per cm$^3$, carries 20 A/cm$^2$. If the donor electrons alone conduct, the layer drops 2.77 V. If it is filled with electrons and holes from both ends, and these live for 5.4 microseconds, the calculated drop is 0.041 V. The layer is the same, but its conductivity is now set by injected carriers. This is conductivity modulation. How well it works depends on how far the carriers spread before they recombine.

The numbers use $T=300$ K and the mobilities $\mu_n=900$ and $\mu_p=100$ cm$^2$/(V s). These are rounded values of the size found in lightly doped SiC, not measured results. The large ratio between them matters below.

\section{Back-of-envelope estimate}

A carrier with diffusivity $D$ and lifetime $\tau$ spreads over a distance of about $\sqrt{D\tau}$. The layer has thickness $W=2d$ and is fed from both ends, so each supply has to reach only the middle, a distance $d=50$ micrometres $=5.0\times10^{-3}$ cm. Hence $\tau\approx d^2/D$.

Which $D$ applies? Electrons and holes must move together to keep the layer neutral. The fast electrons run ahead and set up a field that pulls the slow holes along. When electrons are much faster and both densities are equal, this field doubles the hole diffusivity, as shown below. With $D_p=2.585$ cm$^2$/s,
\begin{equation}
\tau\approx\frac{d^2}{2D_p}
=\frac{2.5\times10^{-5}\ \text{cm}^2}{5.17\ \text{cm}^2/\text{s}}
\approx 4.8\times10^{-6}\ \text{s}.
\end{equation}
The answer is a few microseconds. The derivation must supply the correct $D$ and show what the condition means for density and voltage.

\section{Which diffusivity applies}

Let the p$^+$ emitter be at $x=-d$ and the n$^+$ emitter at $x=+d$. Positive current flows towards $+x$. In one dimension, with constant mobilities,
\begin{align}
J_p&=q\mu_p pE-qD_p p', \label{jp}\\
J_n&=q\mu_n nE+qD_n n'. \label{jn}
\end{align}
The signs of the diffusion terms differ because the carriers have opposite charge. The Einstein relation gives $D_{n,p}=V_T\mu_{n,p}$ with $V_T=k_BT/q$. Neutrality requires $n=p+N_D$, so $n'=p'$ for uniform doping.

First let the total current vanish. Adding the two equations and solving for the field gives
\begin{equation}
E=-\frac{(D_n-D_p)\,p'}{\mu_n n+\mu_p p}.
\end{equation}
Inserted in \eqref{jp}, this yields
\begin{align}
J_p&=-qp'\,\frac{\mu_p p(D_n-D_p)+D_p(\mu_n n+\mu_p p)}{\mu_n n+\mu_p p}\nonumber\\
&=-qp'\,\frac{\mu_p pD_n+\mu_n nD_p}{\mu_n n+\mu_p p},
\end{align}
because the terms $\mp\mu_p pD_p$ cancel. Replacing each mobility by $D/V_T$ gives $J_p=-qDp'$ with
\begin{equation}
D=\frac{D_nD_p(n+p)}{D_n n+D_p p}
=\frac{n+p}{n/D_p+p/D_n}.
\end{equation}

There are two limits. For $p\ll n$, $D\to D_p$: the many electrons screen the field and holes diffuse by themselves. For $n\approx p$,
\begin{equation}
D\to D_a=\frac{2D_nD_p}{D_n+D_p},
\end{equation}
which tends to $2D_p$ when $D_n\gg D_p$. This is the doubling used in the estimate. Here $D_n=23.267$ cm$^2$/s, so
\begin{equation}
D_a=\frac{2(23.267)(2.585)}{25.852}=4.653\ \text{cm}^2/\text{s}.
\end{equation}
A modulated layer has $n\approx p\gg N_D$, so $D_a$ is the appropriate choice.

\section{The carrier profile with current flowing}

Now set $n=p$ and let a total current density $J=J_n+J_p$ flow. Divide \eqref{jp} by $qD_p$ and \eqref{jn} by $qD_n$. Both field terms become $nE/V_T$, and subtraction removes them:
\begin{equation}
\frac{J_n}{qD_n}-\frac{J_p}{qD_p}=2n'. \label{slope}
\end{equation}
In steady state, recombination at the rate $n/\tau$ removes hole current and adds electron current along $x$:
\begin{equation}
J_p'=-\frac{qn}{\tau},\qquad J_n'=+\frac{qn}{\tau}. \label{cont}
\end{equation}
Differentiating \eqref{slope} and using \eqref{cont},
\begin{equation}
\frac n\tau\left(\frac1{D_n}+\frac1{D_p}\right)=2n''
\quad\Longrightarrow\quad
D_an''=\frac n\tau,
\end{equation}
since $1/D_n+1/D_p=2/D_a$. The solutions vary on the length $L=\sqrt{D_a\tau}$:
\begin{equation}
n=A\cosh\frac xL+C\sinh\frac xL. \label{profile}
\end{equation}

An ideal p$^+$ emitter passes only holes, and an ideal n$^+$ emitter only electrons. Equation \eqref{slope} then fixes the end slopes,
\begin{equation}
n'(-d)=-\frac{J}{2qD_p},\qquad n'(d)=\frac{J}{2qD_n}.
\end{equation}
From \eqref{profile}, $n'(d)-n'(-d)=(2A/L)\sinh(d/L)$ and $n'(d)+n'(-d)=(2C/L)\cosh(d/L)$. Therefore
\begin{align}
\frac{2A}{L}\sinh\frac dL&=\frac{J}{2q}\left(\frac1{D_n}+\frac1{D_p}\right)=\frac{J}{qD_a},\\
\frac{2C}{L}\cosh\frac dL&=\frac{J}{2q}\left(\frac1{D_n}-\frac1{D_p}\right)=-\frac{BJ}{qD_a},
\end{align}
where $B=(\mu_n-\mu_p)/(\mu_n+\mu_p)=0.80$. With $L/D_a=\tau/L$,
\begin{equation}
A=\frac{J\tau}{2qL\sinh(d/L)},\qquad
C=-\frac{BJ\tau}{2qL\cosh(d/L)}. \label{AC}
\end{equation}

\section{The lifetime criterion}

The even part of the profile is
\begin{equation}
A\cosh\frac xL=\frac A2\left(e^{-x/L}+e^{x/L}\right),
\end{equation}
the sum of two supplies, one decaying from each end. Requiring each to fall by one factor of $e$ on its way to the middle means $L=d=W/2$, so
\begin{equation}
\boxed{\tau=\frac{W^2}{4D_a}
=\frac{W^2(\mu_n+\mu_p)}{8V_T\mu_n\mu_p}}
\end{equation}
and, for the example,
\begin{equation}
\tau=\frac{(1.0\times10^{-2}\ \text{cm})^2}{4(4.653\ \text{cm}^2/\text{s})}
=5.37\times10^{-6}\ \text{s}=5.37\ \text{microseconds}.
\end{equation}
At the middle the even part is $1/\cosh1=0.648$ of its edge value; in the full profile this is the ratio of the middle density to the mean of the two edge densities. With the odd part included the two supplies are unequal, with amplitudes $(A-C)/2$ from the p$^+$ end and $(A+C)/2$ from the n$^+$ end, here about 4 to 1. A direct numerical solution of \eqref{jp}, \eqref{jn} and \eqref{cont}, searched for the lifetime that gives this ratio, returns the same 5.37 microseconds.

The quick estimate was lower by the factor $1+\mu_p/\mu_n=1.11$, because it took the electrons as infinitely fast. The slow carrier dominates the uncertainty: a hole mobility of 80 or 120 cm$^2$/(V s) changes the result to 6.6 or 4.6 microseconds. Using $D_p$ instead of $D_a$ would give 9.7 microseconds, which belongs to low injection and not to a modulated layer. If only one end supplied carriers, the same rule would read $L=W$ and demand four times the lifetime, about 21 microseconds.

The lifetime must also be the one that applies at high injection. For recombination through a single deep level, with thermal re-emission neglected, the rate is $np/(\tau_{p0}n+\tau_{n0}p)$, where $\tau_{p0}$ and $\tau_{n0}$ are the hole and electron capture times. It becomes $p/\tau_{p0}$ for $p\ll n$ but $n/(\tau_{p0}+\tau_{n0})$ for $n=p$. In this model the high-injection lifetime is longer by $\tau_{n0}$, so a lifetime measured at low injection in n-type material cannot be used here unless $\tau_{n0}$ is known to be small beside $\tau_{p0}$.

\section{How many carriers are present}

Integrating the first equation in \eqref{cont} across the layer, with hole current $J$ entering and none leaving, gives the mean density
\begin{equation}
\bar n=\frac{J\tau}{qW}. \label{mean}
\end{equation}
The stored charge of either carrier type per area is $J\tau=107$ microcoulomb/cm$^2$, and $\bar n=6.7\times10^{16}$ cm$^{-3}$.

The lowest density matters more than the mean, since the thinnest part of the plasma resists most. Write \eqref{profile} as $n=n_{\min}\cosh[(x-x_0)/L]$. Expanding the hyperbolic cosine and comparing coefficients gives $A=n_{\min}\cosh(x_0/L)$ and $C=-n_{\min}\sinh(x_0/L)$, so
\begin{equation}
n_{\min}=\sqrt{A^2-C^2},\qquad
\tanh\frac{x_0}{L}=-\frac CA=B\tanh\frac dL. \label{nmin}
\end{equation}
Since $0<B<1$, the minimum lies inside the layer, on the n$^+$ side. Here $x_0=35$ micrometres and $n_{\min}=4.5\times10^{16}$ cm$^{-3}$, about 90 times the doping. The densities at the p$^+$ edge, the middle and the n$^+$ edge are $12.9$, $5.7$ and $4.7$ in units of $10^{16}$ cm$^{-3}$. The tilt comes from $C$ and vanishes for equal mobilities: slow holes need a steep density gradient where they carry the current.

Keeping the donors in the numerical solution changes the hole density by at most 0.27 per cent relative to the undoped profile, so $n=p$ is a good approximation at this current.

\section{The voltage across the plasma}

Adding \eqref{jp} and \eqref{jn} with $n=p$ and solving for the field gives
\begin{equation}
E=\frac{J}{q(\mu_n+\mu_p)n}-BV_T\frac{n'}{n}.
\end{equation}
The first term is ohmic. The second balances the unequal diffusion of the two carriers. To integrate the first, use
\begin{equation}
\int\frac{du}{\cosh u}=\arctan(\sinh u)\equiv\operatorname{gd}(u),
\end{equation}
an odd function. The layer voltage is then $V=V_{\rm ohm}+V_{\rm dif}$, with
\begin{align}
V_{\rm ohm}&=\frac{JL}{q(\mu_n+\mu_p)n_{\min}}
\left[\operatorname{gd}\frac{d+x_0}{L}+\operatorname{gd}\frac{d-x_0}{L}\right],\\
V_{\rm dif}&=-BV_T\ln\frac{n(d)}{n(-d)}.
\end{align}
For the example the bracket is 1.50, and
\begin{align}
V_{\rm ohm}&=\frac{(20)(5.0\times10^{-3})(1.50)}
{(1.602\times10^{-19})(1000)(4.525\times10^{16})}\ \text{V}
=0.021\ \text{V},\\
V_{\rm dif}&=-(0.80)(0.02585\ \text{V})\ln\frac{4.720}{12.89}
=0.021\ \text{V}.
\end{align}
The total, summed before rounding, is 0.041 V. It does not depend on $J$ in this model: every density is proportional to $J$, which cancels in both terms. The numerical solution at five times the current gives the same voltage.

With donor electrons alone, the drop is
\begin{equation}
V_{\rm uni}=\frac{JW}{q\mu_nN_D}
=\frac{(20)(1.0\times10^{-2})}{(1.602\times10^{-19})(900)(5\times10^{14})}\ \text{V}
=2.77\ \text{V},
\end{equation}
which grows in proportion to $J$. This comparison concerns the layer only. A bipolar device must also supply its junction voltage, roughly 3 V in SiC. Against a unipolar device with no barrier drop, that consumes the saving at 20 A/cm$^2$; the two are equal near 22 A/cm$^2$. A Schottky diode has a barrier drop of its own, and an assumed 0.9 V moves the crossover down to about 15 A/cm$^2$.

\section{Is this lifetime a threshold?}

Let $r=d/L$. Dividing $n_{\min}$ by $\bar n$, with \eqref{AC}, \eqref{mean} and \eqref{nmin}, gives
\begin{equation}
\frac{n_{\min}}{\bar n}=r\sqrt{\frac1{\sinh^2r}-\frac{B^2}{\cosh^2r}}.
\end{equation}
At fixed current, the undoped model gives:

\begin{center}
\begin{tabular}{ccccc}
$r$ & $\tau$ (microseconds) & $n_{\min}$ (cm$^{-3}$) & $n_{\min}/\bar n$ & $V$ (V)\\
0.5 & 21.5 & $2.4\times10^{17}$ & 0.89 & 0.012\\
1.0 & 5.37 & $4.5\times10^{16}$ & 0.67 & 0.041\\
2.0 & 1.34 & $5.9\times10^{15}$ & 0.35 & 0.163
\end{tabular}
\end{center}

Cutting the lifetime to a quarter, from $r=1$ to $r=2$, lowers the mean density by 4 and the minimum by 7.7. The remaining factor of 1.9 comes from the less even profile. Yet even at $r=2$ the minimum is about 12 times the doping and the voltage is well below 2.77 V. The condition $L=W/2$ is thus not the shortest lifetime that modulates this layer. In the undoped model the voltage grows roughly as $r^2$ up to about $r=2$ and turns exponential only at larger $r$, so $r=1$ lies on the gentle side of a gradual change. The two limits show why.

For $r\ll1$ the density is nearly uniform. Using $D_a/(\mu_n+\mu_p)=V_T(1-B^2)/2$, the ohmic part becomes
\begin{equation}
V_{\rm ohm}\approx\frac{JW}{q(\mu_n+\mu_p)\bar n}
=\frac{4r^2D_a}{\mu_n+\mu_p}=2r^2V_T(1-B^2).
\end{equation}
The edge densities are in the ratio $n(d)/n(-d)=(1-B\tanh^2r)/(1+B\tanh^2r)$, so $V_{\rm dif}\approx2B^2r^2V_T$. The sum is
\begin{equation}
V\approx2r^2V_T\qquad(r\ll1).
\end{equation}
A longer lifetime then saves only a fraction of an already small layer voltage, while the stored charge $J\tau$, which must be extracted or recombine at turn-off, keeps growing. With ideal emitters it even raises the terminal voltage, because the junction part $V_T\ln[n(-d)\,n(d)/n_i^2]$, with $n_i$ the intrinsic density, grows with the edge densities. The sum of junction and layer voltage is lowest near $r\approx1.1$; it is 0.04 V higher at $r=0.5$ and 0.06 V higher at $r=2$ than at $r=1$.

For $r\gg1$, both hyperbolic functions tend to $e^r/2$, so $n_{\min}\approx(JL/qD_a)\sqrt{1-B^2}\,e^{-r}$. The bracket in $V_{\rm ohm}$ tends to $\pi$, and
\begin{equation}
V_{\rm ohm}\approx\frac{\pi D_a e^r}{(\mu_n+\mu_p)\sqrt{1-B^2}}
=\frac\pi2V_T\sqrt{1-B^2}\,e^r .
\end{equation}
The voltage now rises exponentially with thickness over diffusion length. This form holds while $n_{\min}\gg N_D$; beyond that the donor electrons carry a growing share of the current. At 20 A/cm$^2$ this happens early: with the doping retained, the lowest hole density is $2.4N_D$ at $r=3$, and the voltage is 0.42 V instead of 0.48 V there and 1.2 V instead of 3.6 V at $r=5$, so this layer shows no extended exponential range. The choice $r=1$ stays clear of the exponential regime, but at the same current it stores four times the charge of $r=2$. With ideal emitters it lies close to the lowest terminal voltage; a shorter lifetime trades a little voltage for less stored charge. It is not a strict requirement.

\section{Current and emitters}

A long lifetime does not fill the layer unless carriers are injected. At fixed $\tau$ and with ideal emitters, $n_{\min}$ is proportional to $J$. If modulation is taken to mean $n_{\min}=10N_D$, the current required at $\tau=5.37$ microseconds is
\begin{equation}
J=20\ \text{A/cm}^2\times\frac{10}{90.5}=2.2\ \text{A/cm}^2.
\end{equation}
With the doping retained, the numerical solution at this current gives a lowest hole density of $9.8N_D$, so the estimate holds to about 2 per cent.

Real emitters also lose carriers. The loss rises with the carrier density at the emitter, so its share of the current generally grows with $J$ and, for similar emitters, is larger at the denser p$^+$ end. As a simple case at one given current, let the same fraction $f$ of the current recombine in each, so that $J_n(-d)=J_p(d)=fJ$. Equation \eqref{slope} gives
\begin{align}
2n'(-d)&=\frac Jq\left[\frac f{D_n}-\frac{1-f}{D_p}\right],\\
2n'(d)&=\frac Jq\left[\frac{1-f}{D_n}-\frac f{D_p}\right].
\end{align}
Their difference is $1-2f$ times its ideal value, and their sum is unchanged. Thus $A$ is multiplied by $1-2f$, while $C$ and $L$ stay the same. The even part keeps its shape, so the lifetime criterion survives, but the density falls. For $f=0.05$ the mean drops by 10 per cent to $6.0\times10^{16}$ cm$^{-3}$, and the minimum by 16 per cent to $3.8\times10^{16}$ cm$^{-3}$. The minimum suffers more because the tilt is not reduced with the even part. Once $f$ exceeds $(1-B)/2=0.10$, $-C/A$ exceeds $\tanh(d/L)$ and the lowest density sits at the n$^+$ edge. The value $f=0.05$ is an illustration and may be far too small. If each emitter loses $qhnp$ at its edge, 5 per cent at the p$^+$ end needs $h\approx4\times10^{-16}$ cm$^4$/s. An assumed $h=10^{-14}$ cm$^4$/s loses 40 per cent at the p$^+$ end and 5 per cent at the n$^+$ end, lowers the minimum to $2.4\times10^{16}$ cm$^{-3}$, and gives a layer voltage of 0.059 V at 20 A/cm$^2$ and 0.091 V at 100 A/cm$^2$. The independence of $V$ from $J$ thus belongs to ideal emitters only.

The model leaves out Auger and radiative recombination, scattering between electrons and holes, and self-heating. The first two make the effective lifetime depend on density; then $L$ varies with position and current, and the formula is a local guide. The third adds an ohmic voltage that grows with $J$, so the 0.041 V found above is a low estimate. If this scattering is treated as a mutual drag that conserves momentum, it leaves $D_a$ unchanged, because electrons and holes that diffuse together have no relative motion. Within these limits, the rule $L=W/2$ gives a high-injection lifetime of about 5 microseconds for a 100 micrometre SiC layer. The values for the basic example are in the numerical output.

\section*{Computed results}
\begin{verbatim}
Layer thickness W = 100 micrometres
Half thickness = required L = 50 micrometres
Temperature = 300 K; thermal voltage = 0.02585 V
Electron mobility = 900 cm^2/(V s)
Hole mobility = 100 cm^2/(V s)
Donor density = 5.0e+14 cm^-3
Current density = 20.0 A/cm^2
D_n = 23.267 cm^2/s; D_p = 2.585 cm^2/s
D_a = 4.653 cm^2/s; mobility contrast B = 0.80
Open-circuit D, high injection = 4.653 cm^2/s
Open-circuit D, low injection = 2.585 cm^2/s
Required lifetime = 5.372 microseconds
Required lifetime = 5.372e-06 s
Lifetime from numerical profile = 5.372 microseconds
Lifetime if D_p were used = 9.670 microseconds
Lifetime for hole mobility 80 cm^2/(V s) = 6.581 microseconds
Lifetime for hole mobility 120 cm^2/(V s) = 4.567 microseconds
Even profile, middle/edge = 0.6481
Mean carrier density = 6.706e+16 cm^-3
Density at p+ edge = 1.289e+17 cm^-3
Density at middle = 5.707e+16 cm^-3
Density at n+ edge = 4.720e+16 cm^-3
Lowest density = 4.525e+16 cm^-3
Place of minimum from middle = 35.39 micrometres
Lowest density / mean = 0.6747
Lowest density / doping = 90.5
Stored charge per area = 107.4 microcoulomb/cm^2
Ohmic voltage part = 0.0207 V
Diffusion voltage part = 0.0208 V
Layer voltage, undoped model = 0.0415 V
Layer voltage at five times J = 0.0415 V
Layer voltage with doping retained = 0.0413 V
Unipolar layer voltage = 2.774 V
Largest density change due to doping = 0.27 %
Fixed J: d/L, tau (us), mean, minimum (cm^-3), min/mean, V (V)
  0.5  21.490  2.683e+17  2.392e+17  0.8915  0.0118
  1.0  5.372  6.706e+16  4.525e+16  0.6747  0.0415
  2.0  1.343  1.677e+16  5.885e+15  0.3510  0.1629
Minimum at d/L=1 over minimum at d/L=2 = 7.69
Current lost in each emitter = 5 %
Mean density with emitter loss = 6.036e+16 cm^-3
Lowest density with emitter loss = 3.780e+16 cm^-3
Even middle/edge with emitter loss = 0.6481
Estimated J for minimum = 10 N_D: 2.210 A/cm^2
Minimum/N_D at that J, doping retained = 9.80
\end{verbatim}
